Why a Doubly Charged Three-Arsenic Cluster Caps Isolated Arsenic in Silicon

## First half: mass action and charge neutrality

**A crystal in which almost all arsenic is clustered**

Take silicon so heavily loaded with arsenic that nearly every arsenic atom sits in a cluster of three. Each cluster forms from three ionized donors and one electron:

3 As⁺ + e⁻ ⇌ As₃²⁺

The charge on the left is 3 − 1 = +2, which is the charge of the cluster. Let C be the concentration of clusters, n that of conduction electrons, and N that of the few isolated donors left over. If the isolated donors contribute negligibly to the charge, the crystal is neutral when there are two electrons for each cluster:

n = 2C

In equilibrium the cluster concentration is proportional to the concentration of each particle that enters the reaction, counted as often as it enters:

C = K N³ n

Here K is the equilibrium constant at the anneal temperature. Putting n = 2C into this law gives

C = 2K N³ C

The cluster concentration cancels, and what remains fixes the isolated arsenic:

N = (2K)^(−1/3)

The amount of arsenic has dropped out. Adding more makes more clusters, but the clusters bring their own electrons with them, and those electrons drive further clustering at the same concentration of isolated donors. The special case leaves open how N behaves when the isolated donors do count in the charge, and whether it can rise above this value on the way.

**The model and the statement**

The total arsenic concentration is

T = N + 3C

because each cluster holds three atoms. All concentrations are local and refer to the anneal temperature, which is written Θ to keep it apart from T. The claim is that for every finite T > 0 there is one equilibrium value of N, that it obeys

N < N*, with N* = (2K)^(−1/3)

and that it rises towards N* as T grows without reaching it.

An implanted dose is a number per area. It becomes a concentration after division by the depth over which the arsenic is spread, and the cap applies to the concentration. In a layer of depth d the isolated arsenic per area is therefore below N*d, whatever the dose, if the conditions of the model hold at each depth.

The assumptions are these. The clustering reaction has reached equilibrium. There is one kind of cluster. Donors, clusters and electrons are dilute and do not interact, apart from the binding energy contained in K. All isolated donors are ionized. Holes and acceptors are negligible, and the crystal is neutral at each depth. The second half examines what happens when several of these conditions are relaxed.

**Mass action from the free energy**

For dilute, independent particles of species i with concentration cᵢ, the free energy per volume is

f = k_B Θ Σᵢ cᵢ [ln(cᵢ/qᵢ) − 1]

The constant qᵢ has the dimension of a concentration. It contains the number of states or lattice sites open to the particle per volume, and the Boltzmann factor of its energy. The logarithm and the −1 come from the division by the factorial of the particle number, which is needed because exchanging two identical particles gives no new state.

The chemical potential is the derivative of f with respect to cᵢ. The derivative of cᵢ ln(cᵢ/qᵢ) is ln(cᵢ/qᵢ) + 1, and the +1 cancels the −1:

μᵢ = k_B Θ ln(cᵢ/qᵢ)

When the reaction advances by dC, the cluster concentration rises by dC, the donor concentration falls by 3dC and the electron concentration falls by dC. The free energy changes by

df = (μ_C − 3μ_N − μ_e) dC

At the minimum this vanishes for small steps in either direction, so

μ_C = 3μ_N + μ_e

A uniform electrostatic potential would not alter this condition, since the reaction conserves charge. Insert the chemical potentials and divide by k_B Θ:

ln(C/q_C) = 3 ln(N/q_N) + ln(n/q_e)

Taking the exponential of both sides and multiplying by q_C gives

C = K N³ n, with K = q_C/(q_N³ q_e)

The dimension of K is that of a concentration to the power 1 − 3 − 1 = −3, or a volume cubed. Hence (2K)^(−1/3) is a concentration, as it must be. In atomic units K is measured in bohr⁹; the algebra holds in any consistent set of units.

**The bound**

Isolated donors carry charge +1, clusters +2 and electrons −1. Neutrality reads

n = N + 2C

Replace C by K N³ n and collect the terms in n on the left:

n (1 − 2K N³) = N

For T > 0 both N and n are positive. If N were zero, mass action would give C = 0 and hence T = 0. With N positive, neutrality makes n positive too. The electron concentration is also finite, because N = T − 3C turns neutrality into

n = T − C

so that n cannot exceed T. This relation is a count of electrons: each arsenic atom has supplied one, and each cluster has taken one back.

The right side of n(1 − 2K N³) = N is positive and n is positive, so the bracket must be positive:

2K N³ < 1

Taking the cube root gives N < (2K)^(−1/3). The factor 2 is the charge of the cluster. The exponent 1/3 comes from the three donors that enter the reaction.

The same conclusion can be read from the ratio of clusters to electrons. Mass action says K N³ = C/n. Neutrality says that n exceeds 2C by the amount N, so C/n is below 1/2. The cap is the value of N at which each cluster is matched by two electrons and the isolated donors no longer matter for the charge balance.

**Isolated arsenic as a function of the total**

The bound does not yet show that a solution exists for every T, or that N rises towards the cap. Solve the neutrality relation for n and insert it in mass action:

n = N/(1 − 2K N³)

C = K N⁴/(1 − 2K N³)

T = N + 3K N⁴/(1 − 2K N³)

Measure concentrations in units of the cap, with x = N/N* and t = T/N*. Since K = 1/(2N*³), the product K N³ equals x³/2, and

t = x + (3/2) x⁴/(1 − x³)

The fraction can be simplified, because x³/(1 − x³) = 1/(1 − x³) − 1. Then

t = x + (3/2) x/(1 − x³) − (3/2) x = 3x/[2(1 − x³)] − x/2

To differentiate, use the quotient rule on x/(1 − x³). Its derivative has the numerator (1 − x³) + 3x³ = 1 + 2x³, so

dt/dx = 3(1 + 2x³)/[2(1 − x³)²] − 1/2

For 0 < x < 1 the factor 1 + 2x³ is larger than 1 and (1 − x³)² is smaller than 1. The first term is therefore larger than 3/2 and the derivative is larger than 1. As x runs from 0 to 1, t rises steadily from 0 to infinity. Each total has one solution, and N rises with T.

For small t the clusters are few and x ≈ t: nearly all the arsenic is isolated. For large t set x = 1 − δ with δ small. Then

1 − x³ = 3δ − 3δ² + δ³ = 3δ(1 − δ + δ²/3)

x/(1 − x³) = (1/(3δ)) (1 − δ)/(1 − δ + δ²/3) = 1/(3δ) + terms of order δ

The last step holds because numerator and denominator differ by δ²/3 alone. Hence

t = 1/(2δ) − 1/2 + terms of order δ

and, when t is large,

N/N* ≈ 1 − 1/(2t + 1)

The gap to the cap closes as 1/(2t) to leading order. Meanwhile C tends to T/3 and n = T − C tends to 2T/3. **The electron concentration at the anneal temperature is not capped.** The isolated donors are.

**Why the charge of the cluster matters**

Let a three-atom cluster capture k electrons instead of one, so that its charge is 3 − k. The two conditions become

C = K N³ nᵏ

n = N + (3 − k)C

where K now has a value and a dimension that depend on k. At large T the isolated donors become a vanishing share of the arsenic. If they kept a fixed share, N and n would both grow at least in proportion to T, and mass action would demand a cluster concentration growing at least as T³, more than the arsenic available. So C approaches T/3. For k = 0, 1 or 2 the electron concentration approaches (3 − k)T/3, and

N³ = C/(K nᵏ) ∝ T^(1−k)

For k = 0, N grows as T^(1/3). For k = 1 it levels off. For k = 2 it falls as T^(−1/3) at large totals. When k = 3 the cluster is neutral, n = N, and C = K N⁶ gives N ∝ T^(1/6). Within this family the plateau belongs to the doubly positive cluster: it takes one electron, while the electron supply grows in proportion to the number of clusters.

**A layer in numbers**

Take arsenic spread evenly over 100 nm of silicon and annealed at 1273 K. The equilibrium constant is a chosen round value, K = 2 × 10⁻⁶² cm⁹, which puts the cap at a few times 10²⁰ cm⁻³:

N* = (4 × 10⁻⁶² cm⁹)^(−1/3) = 2.92 × 10²⁰ cm⁻³

In the other unit this is 2.92 × 10⁻⁴ Å⁻³. The depth is 10⁻⁵ cm, so a dose of 10¹⁶ cm⁻² gives T = 10²¹ cm⁻³. The relation between t and x has to be solved for x; a root search between 0 and 1 suffices. The results, with concentrations in 10²⁰ cm⁻³, are:

| Dose (cm⁻²) | T | N | C | n |
|---|---|---|---|---|
| 1 × 10¹⁵ | 1.00 | 0.95 | 0.02 | 0.98 |
| 3 × 10¹⁵ | 3.00 | 1.91 | 0.36 | 2.64 |
| 1 × 10¹⁶ | 10.0 | 2.55 | 2.48 | 7.52 |
| 3 × 10¹⁶ | 30.0 | 2.79 | 9.07 | 20.9 |

The third row can be followed by hand. With N = 2.547 × 10²⁰ cm⁻³,

C = (10 − 2.547)/3 × 10²⁰ cm⁻³ = 2.484 × 10²⁰ cm⁻³

n = (10 − 2.484) × 10²⁰ cm⁻³ = 7.516 × 10²⁰ cm⁻³

and mass action returns the same C, since K N³ = 0.3305 and 0.3305 × 7.516 = 2.484.

Here x = 0.871 and the derivative dt/dx is 29.8. Of thirty further arsenic atoms added to this layer, about one stays isolated. Tripling the dose from the third row to the fourth raises N by 9 percent.

What is measured after the anneal is the electron density in the cold crystal. Suppose that on cooling each cluster captures two electrons and becomes neutral, and that the number of clusters does not change. The electrons left are

n − 2C = N

Under that further assumption the cold electron density inherits the cap. The third row would then give 2.55 × 10²⁰ cm⁻³ × 10⁻⁵ cm = 2.55 × 10¹⁵ electrons per cm² from a dose of 10¹⁶ cm⁻². If the clusters kept their charge, the cold electron density would still be n, and no cap would be seen in it.

## Second half: counting clusters, and where the cap fails

**What is carried over**

N, C and n are the concentrations of isolated ionized donors, of As₃²⁺ clusters and of electrons at the anneal temperature Θ. The total arsenic concentration is T = N + 3C. Mass action is C = K N³ n with K = q_C/(q_N³ q_e), neutrality is n = N + 2C, and together they gave N < N* = (2K)^(−1/3). The example has K = 2 × 10⁻⁶² cm⁹, Θ = 1273 K and N* = 2.92 × 10²⁰ cm⁻³.

The second derivation uses neither chemical potentials nor the law of mass action. It counts the arrangements of a finite number of atoms and keeps all their fluctuations.

**The weight of each cluster number**

Consider a box of volume V that holds M arsenic atoms. If c clusters have formed, the numbers of isolated donors and of electrons are

I = M − 3c

E = M − c

The second follows from charge: I + 2c = M − 3c + 2c = M − c. Neutrality is imposed on every arrangement, and a single integer c describes the state of the box. It runs from 0 to the largest integer not above M/3.

Let Qᵢ = qᵢV be the partition function of one particle of species i. For independent, dilute particles the statistical weight of the states with c clusters is

w(c) = Q_N^I Q_C^c Q_e^E / (I! c! E!)

When c increases by one, I falls by 3 and E falls by 1. The ratio of successive weights is

w(c+1)/w(c) = κ I(I−1)(I−2) E/(c+1)

where I and E belong to c. The factors come from I!/(I−3)! = I(I−1)(I−2), from E!/(E−1)! = E and from c!/(c+1)! = 1/(c+1). The constant is

κ = Q_C/(Q_N³ Q_e) = K/V³

since one power of V stands above and four stand below.

**An identity for the averages**

Multiply the ratio by (c+1) w(c):

(c+1) w(c+1) = κ I(I−1)(I−2) E w(c)

Sum over all c. On the left the sum runs over (c+1) w(c+1), which is the sum of c w(c) without its vanishing term at c = 0. On the right the last term vanishes by itself, because fewer than three isolated donors are left there and I(I−1)(I−2) = 0. Divide by the sum of all weights, and write averages with angle brackets:

⟨c⟩ = κ ⟨g E⟩, with g = I(I−1)(I−2)

This holds for any number of atoms. It is the finite-box counterpart of mass action, with the number of ordered triples of donors in place of the cube of their number.

**The cap from two inequalities**

A box with M atoms cannot hold more than M/3 clusters, so c ≤ M/3. The electron number E = M − c is then at least 2M/3 in every arrangement. Since g is never negative,

(2M/3) ⟨g⟩ ≤ ⟨g E⟩ = ⟨c⟩/κ ≤ M/(3κ)

The number of atoms cancels:

⟨g⟩ ≤ 1/(2κ)

To turn this into a statement about ⟨I⟩, let u be the larger of I − 2 and 0. For I ≥ 2 each of the three factors in g is at least I − 2, so g ≥ u³; for I = 0 or 1 both sides vanish. The average of a cube of a non-negative quantity is at least the cube of its average, so ⟨u⟩³ ≤ ⟨u³⟩ ≤ ⟨g⟩. As I ≤ u + 2,

⟨I⟩ ≤ (2κ)^(−1/3) + 2

The first term on the right is V(2K)^(−1/3) = V N*. Dividing by V gives

⟨I⟩/V ≤ N* + 2/V

In a large box the last term disappears and the cap is recovered. The number of atoms may be as large as one likes.

**The strict inequality at finite total**

The bound can be sharpened by using the electron number itself instead of its least value. From the definitions, c = (M − I)/3 and E = M − c = (2M + I)/3. The identity becomes

M − ⟨I⟩ = κ ⟨g (2M + I)⟩

Both g and I grow with I, or at least do not fall. Take two independent copies of the box, marked by a prime on the second. The product (g − g′)(I − I′) is never negative. Its average is 2⟨gI⟩ − 2⟨g⟩⟨I⟩, so ⟨gI⟩ ≥ ⟨g⟩⟨I⟩. Therefore

M − ⟨I⟩ ≥ κ ⟨g⟩ (2M + ⟨I⟩)

Divide by V and let the box grow at fixed T = M/V, with N = ⟨I⟩/V. The bound ⟨g⟩ ≥ ⟨u⟩³ gives κ⟨g⟩ ≥ K N³ in this limit, so

K N³ ≤ (T − N)/(2T + N)

For N > 0 the right side is smaller than 1/2, because 2(T − N) < 2T + N. Hence N < N* at every finite total. With the equality sign this is the curve of the first half, since there C = (T − N)/3, n = (2T + N)/3 and K N³ = C/n.

**What the plateau looks like in the count**

Write B = (2κ)^(−1/3) for the cap expressed as a number of atoms in the box. Hold I fixed and let M grow, in steps of three so that the same values of I remain possible. The ratio of the weights of I + 3 and I isolated donors is the inverse of the earlier one:

w(I+3)/w(I) = (c+1)/[κ (I+1)(I+2)(I+3)(M−c)]

where c is the cluster number that belongs to I + 3. As M grows, c approaches M/3 and M − c approaches 2M/3, so the ratio tends to

B³/[(I+1)(I+2)(I+3)]

This is the ratio of the terms B^I/I! of a Poisson distribution with mean B. The isolated donors can take every third integer value, since clusters form from three atoms at a time; for large B this hardly moves the mean. The clustered arsenic has become a reservoir, and the cap is the mean number of donors in equilibrium with it. The number in one arrangement scatters around the mean by about √B, so the cap limits the average concentration and not each momentary count in a small volume.

For example, κ = 6 × 10⁻¹¹ gives B = 2027.4. With M = 100,000 atoms, summing the weights over all possible c gives ⟨I⟩ = 2007.1. The large-total formula of the first half, with t = 100,000/2027.4 = 49.3, puts the shortfall at B/(2t + 1) = 20.3 atoms, which agrees with the sum. The scatter, about √2027 = 45 atoms, is larger than this shortfall.

**What each derivation assumes**

Both derivations assume equilibrium, one species of cluster and ideal dilute particles, and both rest on the same fact about charge: there are at least two electrons for each cluster.

The first derivation treats concentrations as smooth quantities and replaces the average of a product by the product of averages. This is justified when the numbers are large. In return it gives the whole curve of N against T in a few lines, and other expressions for the chemical potentials can be put in without changing its structure.

The second derivation needs no minimum of a free energy and no approximation for factorials. Its bound holds for small boxes, with a correction of at most two atoms. It depends on the weights being products of independent factors, however, so interactions or the exclusion principle for electrons would require a new count. It also imposes neutrality on each box as a whole, while the first derivation applies it at each point. For a layer whose composition varies with depth, both require the charge to balance over distances short compared with that variation.

**Holes and acceptors**

Let p be the hole concentration and A that of ionized acceptors. Neutrality becomes

n + A = N + 2C + p

and with mass action

n(1 − 2K N³) = N + p − A

Suppose A ≤ N*. If N were equal to N* or larger, the left side would be zero or negative, while the right side would be at least p, which is positive. This is a contradiction, so the cap survives.

Acceptors in excess of N* can break it. They remove electrons, and the clustering reaction is starved of them. With the same K, T = 10²¹ cm⁻³, A = 6 × 10²⁰ cm⁻³ and a rough intrinsic density nᵢ = 10¹⁹ cm⁻³, which fixes the holes through p = nᵢ²/n, solving mass action and neutrality numerically gives N = 1.29 N* for dilute electrons, and about 1.2 N* with the Fermi statistics of the next section. Pairing between arsenic and the acceptors is left out here. Without acceptors, the same intrinsic density changes N by less than 0.05 percent at each of the four doses of the example.

**Degenerate electrons**

A more serious matter is the exclusion principle. Let k_BΘη be the electron chemical potential measured from the conduction-band edge. For a parabolic band

n = N_c F(η), with F(η) = (2/√π) ∫₀^∞ √u du/(1 + e^(u−η))

where N_c is the effective density of states. In mass action, n came from the exponential of the electron chemical potential. That exponential is now represented by the activity

a = N_c e^η

so that C = K N³ a. When electrons are dilute, a and n agree. In general 1/(1 + e^(u−η)) < e^(η−u), and (2/√π) ∫₀^∞ √u e^(−u) du = 1, so F(η) < e^η and n < a. Neutrality gives

2K N³ = (n − N)/a < n/a < 1

The cap is still an upper bound, but the plateau is lost. As T grows, n = T − C ≥ 2T/3 grows without limit, and so does η. The ratio n/a = F(η)/e^η then tends to zero, because F grows as a power of η, and N must fall towards zero. Because of the exclusion principle, crowded electrons have a higher chemical potential than classical particles would have at the same density, which favours the reaction that removes them.

With a rough density-of-states mass of 1.1 electron masses, N_c is 2.5 × 10²⁰ cm⁻³ at 1273 K. The third dose of the example has about three times as many electrons, so degeneracy is not a small correction. For each η, n follows from numerical integration and N from the cubic equation n = N + 2K N³ a; the total is T = (3n − N)/2. With K held fixed, the four doses give N = 0.94, 1.77, 1.91 and 1.21 in units of 10²⁰ cm⁻³, in place of the ideal 0.95, 1.91, 2.55 and 2.79. The largest value is 1.97 × 10²⁰ cm⁻³, or 0.67 N*, at a total of 6.5 × 10²⁰ cm⁻³. Beyond that total, adding arsenic lowers the isolated concentration in this model.

**Crowding and Coulomb forces**

At the third dose the mean distance between ions, (N + C)^(−1/3), is 1.26 nm. With a relative permittivity of 11.7 and no screening, two unit charges at that distance have an energy of 0.098 eV, close to k_BΘ = 0.110 eV. The electrons screen the repulsion between ions, but their own attraction to the ions is of the same scale, so the charged particles cannot safely be treated as independent. If an energy of this size shifted the reaction without compensation, K would change by the factor e^(0.098/0.110) or its inverse, and the cap, which varies as K^(−1/3), would move by a factor of about 1.35 up or down. This is an estimate of scale and not a computed correction, nor a bound on one. Some compensation is to be expected: the squared charges add up to 3 + 1 = 4 on the left of the reaction and to 4 on the right, so the limiting Debye–Hückel correction to K cancels. What remains depends on the sizes of the ions and on short-range structure, which the model does not contain.

Arsenic occupies 2 percent of the lattice sites at the third dose and 6 percent at the fourth, so the dilute picture is poorer at the higher one. Local neutrality is safer: the Debye length of the electrons at the third dose is 0.3 nm, against a layer depth of 100 nm. Degeneracy lengthens the screening distance somewhat. The Debye formula is only a rough guide here, because its result is shorter than the mean distance between electrons, n^(−1/3) = 1.1 nm, but both lengths are small against the layer depth.

**Beside real silicon**

The example is placed in the regime of heavily arsenic-doped silicon, where active concentrations of a few times 10²⁰ cm⁻³ after anneals near 1273 K are a rough typical level. K was chosen to reach that regime, so the agreement in size is no evidence for this cluster. The dose of 3 × 10¹⁶ cm⁻² in 100 nm strains the dilute picture most and lies at about the total solubility of arsenic near 1273 K, roughly 3 × 10²¹ cm⁻³, where SiAs can precipitate; it serves only to show the trend of the model. At the higher doses the electrons are not dilute. At a dose of 10¹⁶ cm⁻² this lowers N by 25 percent relative to the ideal result, and at 3 × 10¹⁶ cm⁻² by 57 percent, with K unchanged and a parabolic band of mass 1.1. These figures depend on the band: masses from 1.0 to 1.2 give 28 to 23 and 61 to 52 percent, and a mass of 1.08 with a nonparabolicity of 0.5 eV⁻¹ gives 19 and 43 percent. The shift k_BΘ ln(a/n) = 0.11 eV at the third dose is also no larger in scale than the neglected Coulomb energy, so the net effect in real silicon is not fixed by this estimate. If K were instead fitted to measured activation with the ideal formula, it would absorb part of this effect and would not be the dilute equilibrium constant. Real arsenic can also form clusters that contain vacancies, or precipitate, and a short anneal may end before equilibrium; the size of these effects is not estimated here. The value (2K)^(−1/3) may serve as an upper limit for isolated ionized arsenic when this one reaction dominates and has equilibrated, interactions do not shift K appreciably, and acceptors do not exceed the cap. It limits all isolated arsenic only if every isolated donor is ionized. If the donors kept a bound level, neutral arsenic would grow with the electron activity and would not be capped: with a level 54 meV below the band, a degeneracy of 2 and dilute electrons, the third dose gives 1.9 × 10²⁰ cm⁻³ ionized but 8.8 × 10²⁰ cm⁻³ isolated atoms in all. Full ionization at these densities rests on screening of the donor level, which is itself an interaction effect outside the model. It is not a prediction of the activation a given process will reach.
